## Inverter-free domino mapping and the twofold bound

### Premises

Signals take the values 0 and 1. The symbols $\land$, $\lor$, $\oplus$ and the overbar denote AND, OR, exclusive OR and complement, while $+$ is arithmetic addition. For vectors, $\mathbf x\le\mathbf y$ means $x_i\le y_i$ for every $i$. A function $f$ is *monotone* if $\mathbf x\le\mathbf y$ implies $f(\mathbf x)\le f(\mathbf y)$.

A *domino gate* has a dynamic node, joined to the supply by a pMOS precharge transistor and to ground by an nMOS pull-down network in series with an nMOS foot transistor. The gate's inputs control the pull-down network, and a common clock $\phi$ controls the precharge and foot transistors. A static two-transistor inverter forms the output from the dynamic node. This inverter counts as part of the gate, and a network is *inverter-free* if it contains no others.

We adopt four premises.

1. Transistors are switches: an nMOS device conducts when its control signal is 1, a pMOS device when it is 0. A dynamic node keeps its value unless connected to the supply or to ground, so leakage and charge sharing are excluded.
2. Precharge ($\phi=0$) lasts until every dynamic node is 1 and every gate output is 0. Evaluation ($\phi=1$) lasts until all signals have settled. Delays are finite and positive but otherwise arbitrary.
3. During evaluation each primary input line is constant or makes one transition from 0 to 1. Its logical value is its final value.
4. The network is acyclic. Its gates can therefore be put in *topological order*, with each gate after those that feed it.

### Domino networks compute monotone functions

A pull-down network conducts when all transistors on at least one path through it are on. Its conduction function is thus

$$
f(\mathbf u)=\bigvee_{P}\ \bigwedge_{i\in P}u_i , \tag{1}
$$

where $P$ runs over the paths and $i$ over the inputs that control transistors on $P$. Raising an input cannot turn any term from 1 to 0, so $f$ is monotone. A series chain gives AND, and a parallel group gives OR.

During evaluation the precharge transistor is off, so a discharged node stays discharged and no gate output can fall. Together with premise 3, this means that the inputs of every gate obey $\mathbf u(t)\le\mathbf u_{\rm f}$, where $\mathbf u_{\rm f}$ holds their final values. If $f(\mathbf u_{\rm f})=0$, monotonicity gives $f(\mathbf u(t))=0$ throughout evaluation, and the output stays 0. If $f(\mathbf u_{\rm f})=1$, the pull-down network conducts from some time onward, and by premise 2 the output reaches 1. In both cases the gate settles to $f(\mathbf u_{\rm f})$, whatever the delays.

Now apply two primary input vectors $\mathbf x\le\mathbf y$ in separate cycles, and take the gates in topological order. If each input of a gate is no larger under $\mathbf x$ than under $\mathbf y$, the same holds for its output, by the monotonicity of (1). Induction extends this to all gates. **An inverter-free domino network therefore computes only monotone functions of its input lines.**

An inverter placed between gates breaks the condition $\mathbf u(t)\le\mathbf u_{\rm f}$. Let a domino AND gate receive a constant 1 and the signal $\bar u$, obtained by inverting a domino output $u$ whose final value is 1. At the start of evaluation $u=0$ and $\bar u=1$, so the AND gate begins to discharge. Premise 2 allows the discharge to finish before $\bar u$ falls, which leaves the output at 1 although the correct value is 0. To obtain a network that is correct for arbitrary delays, we remove such inverters.

### Moving the inversions to the inputs

Consider an acyclic *source network* with primary inputs $x_1,\dots,x_n$, any number of inverters, and $G\ge1$ AND/OR gates of any fan-in. Every gate is taken to have a path to an output, since a gate without one can be deleted.

Call the primary inputs and the AND/OR gates *nodes*. Tracing a gate input or a network output backward through any inverters leads to a unique node $u$. Two inversions cancel, so the signal received is $u\oplus e$, where the *parity* $e$ is 0 for an even number of inverters and 1 for an odd number. A gate $v$ with $k$ inputs then computes

$$
v=\omega_v(u_1\oplus e_1,\dots,u_k\oplus e_k), \tag{2}
$$

with $\omega_v$ either AND or OR.

Write $\omega_{v,0}=\omega_v$, and let $\omega_{v,1}$ be the dual operation, with AND and OR exchanged. An AND is 0 precisely when at least one argument is 0, and an OR is 0 precisely when all arguments are 0. These are De Morgan's laws, which supply the case $p=1$ of

$$
\omega_v(y_1,\dots,y_k)\oplus p=\omega_{v,p}(y_1\oplus p,\dots,y_k\oplus p),\qquad p\in\{0,1\}. \tag{3}
$$

The case $p=0$ holds by definition.

Build a new network with two lines, or *rails*, $v^{(0)}$ and $v^{(1)}$ for each node $v$. For the primary inputs, assume that $x_i^{(0)}=x_i$ and $x_i^{(1)}=\bar x_i$ are both supplied and both obey premise 3. This is met if the pair is stable before evaluation, or if both rails start at 0 and one of them rises. For each gate, create two copies:

$$
v^{(p)}=\omega_{v,p}\!\left(u_1^{(p\oplus e_1)},\dots,u_k^{(p\oplus e_k)}\right),\qquad p=0,1. \tag{4}
$$

Each copy is an AND or OR gate wired directly to rails of earlier nodes. The new network is therefore acyclic and inverter-free, and it has $2G$ gates.

We claim that every node satisfies

$$
v^{(p)}=v\oplus p . \tag{5}
$$

For primary inputs this is the assumption just made. Suppose it holds for all nodes before gate $v$ in topological order. Substituting it into (4), and then using (3) and (2), gives

$$
\begin{aligned}
v^{(p)}&=\omega_{v,p}(u_1\oplus e_1\oplus p,\dots,u_k\oplus e_k\oplus p)\\
&=\omega_v(u_1\oplus e_1,\dots,u_k\oplus e_k)\oplus p\\
&=v\oplus p ,
\end{aligned}
$$

which completes the induction. A source output $u\oplus e$ is now available on the rail $u^{(e)}$. Realized with domino gates, the new network settles to these values for arbitrary delays, because all its input lines obey premise 3.

The outputs are monotone in the $2n$ input rails regarded as independent variables. They need not be monotone in the $n$ logical inputs, because changing $x_i$ from 0 to 1 between cycles raises one rail and lowers the other.

### Counting the gates

A copy with no path to an output can be deleted. To identify the remaining copies, let $N_p(v)$ be the number of source paths from gate $v$ to the outputs whose total inverter parity is $p$. Sorting these paths by their first connection gives

$$
N_p(v)=O_p(v)+\sum_{(v\to w,\;e)}N_{p\oplus e}(w). \tag{6}
$$

Here $O_p(v)$ counts the outputs taken from $v$ with parity $p$, and the sum runs over the connections from $v$ to gates $w$, each with its parity $e$. Equation (6) is solved in reverse topological order.

An output of parity $e$ selects a rail with index $e$. By (4), each further backward step through a connection adds that connection's parity to the index, modulo 2. A path of total parity $p$ thus arrives at $v^{(p)}$, and this copy is retained if and only if $N_p(v)>0$.

Every gate has a path to an output, so it retains at least one copy. Let $D$ be the number of gates with both $N_0(v)>0$ and $N_1(v)>0$. The retained gates number $G'=(G-D)+2D$, and since $0\le D\le G$,

$$
\boxed{\,G'=G+D\le 2G\,} \tag{7}
$$

**Under premises 1–4, with both polarities of the primary inputs supplied, any acyclic network of $G$ AND/OR gates and inverters has an inverter-free domino realization with at most $2G$ AND/OR gates.** The count excludes the circuits that supply the input rails.

Each input-to-output path in the new network copies a source path, and each source path has such a copy. The depth, counted in AND/OR gates, is therefore unchanged. Both copies of a gate also keep its fan-in $k$. Each takes $k+4$ transistors: $k$ in the pull-down network, one for precharge, one for the foot and two in the output inverter.

### The factor of two cannot be lowered

Take $G$ gates $v_j=x_{2j-1}\land x_{2j}$ on disjoint pairs of inputs, and require both $v_j$ and $\bar v_j$ as outputs. The source network consists of $G$ gates and $G$ inverters. Its $2G$ output functions are all different, and none equals an input rail, because each depends on two variables. In any inverter-free realization each output must then come from a gate of its own. At least $2G$ gates are needed, so (7) is attained.

### Illustration: a full adder

A full adder takes bits $a$, $b$ and a carry-in $c$. It produces a sum $S$ and a carry-out $K$, which are the low and high binary digits of $a+b+c$, respectively.

The sum needs both polarities of the carry-in. Without the rail $\bar c$, an inverter-free network would be nondecreasing in $c$ at fixed $a$ and $b$, whereas $S(1,0,0)=1$ and $S(1,0,1)=0$. Without the rail $c$ it would be nonincreasing in $c$, whereas $S(0,0,0)=0$ and $S(0,0,1)=1$.

The carry-out is 1 when at least two inputs are 1, and the sum is 1 when one or three inputs are 1. Hence

$$
K=(a\land b)\lor\big((a\lor b)\land c\big),\qquad
S=\big((a\lor b\lor c)\land\bar K\big)\lor(a\land b\land c).
$$

The table realizes these expressions with 8 two-input gates and one inverter, which lies between $g_4$ and $g_6$. The path counts follow from (6) with $O_0(g_4)=O_0(g_8)=1$ and all other $O_p$ zero.

| Gate | Source function | $N_0$ | $N_1$ | Copies retained |
|---|---|---|---|---|
| $g_1$ | $a\land b$ | 2 | 1 | 2 |
| $g_2$ | $a\lor b$ | 2 | 1 | 2 |
| $g_3$ | $g_2\land c$ | 1 | 1 | 2 |
| $g_4=K$ | $g_1\lor g_3$ | 1 | 1 | 2 |
| $g_5$ | $g_2\lor c$ | 1 | 0 | 1 |
| $g_6$ | $g_5\land\bar g_4$ | 1 | 0 | 1 |
| $g_7$ | $g_1\land c$ | 1 | 0 | 1 |
| $g_8=S$ | $g_6\lor g_7$ | 1 | 0 | 1 |

The carry-out is used in true form as an output and in complemented form inside the sum. Gate $g_4$ and the three gates that lead to it are therefore duplicated. By (4) the added copies are

$$
g_1^{(1)}=\bar a\lor\bar b,\qquad
g_2^{(1)}=\bar a\land\bar b,\qquad
g_3^{(1)}=g_2^{(1)}\lor\bar c,\qquad
g_4^{(1)}=g_1^{(1)}\land g_3^{(1)}=\bar K .
$$

The inverter disappears, and the sixth gate becomes $g_6^{(0)}=g_5^{(0)}\land g_4^{(1)}$. For $(a,b,c)=(1,1,0)$, the rail $g_1^{(1)}$ stays at 0, and so do $g_4^{(1)}$ and $g_6^{(0)}$. Since $g_7^{(0)}$ also stays at 0, the sum remains at its correct value 0 however late $K$ rises.

With 4 gates duplicated, the domino adder has 12 gates, which is 1.5 times the source count, against the bound of 16. It uses 72 transistors and keeps the source depth of 5 gates. If $\bar S$ is required as a further output, every gate acquires paths of both parities, because every gate has a path to $g_8$. The construction then retains 16 gates with 96 transistors and reaches the bound $2G$.